# Space-Charge-Limited Current in a Trap-Free Insulator: The Mott-Gurney Law

## A film filled with fixed charge

Take a planar insulating film, $0<x<L$, with permittivity $\epsilon$ and a voltage $V$ across it. Let it hold immobile charge of uniform density $\rho>0$. Gauss's law, $\epsilon\,dE/dx=\rho$, gives $E(x)=E_0+\rho x/\epsilon$, where $E_0$ is the field at $x=0$. The voltage is the integral of the field,

$$V=\int_0^L E\,dx=E_0L+\frac{\rho L^2}{2\epsilon},\qquad E_0=\frac VL-\frac{\rho L}{2\epsilon}. \tag{1}$$

The charge weakens the field at the entrance and strengthens it at the exit. At $\rho=2\epsilon V/L^2$ the entrance field vanishes, and more positive charge is no longer drawn in from the left. With this uniform distribution, a given voltage can therefore pull only a limited charge into the film.

Now let the charge move with velocity $\mu E$. At the limiting density $E$ is proportional to $x$, so the current density $\rho\mu E$ would be zero at the entrance and largest at the exit. This cannot be a steady state. Mobile charge must be densest where it moves slowest, and its profile has to be found together with the field.

## The equations of the drift model

One species of carrier, with density $n$ and constant mobility $\mu$, crosses the film. There are no traps, no fixed charge and no background carriers. Diffusion is neglected for now. Carriers are counted as positive and move towards $+x$; for electrons the field and the current reverse, while all magnitudes below remain the same. With $q>0$ the elementary charge,

$$J=qn\mu E,\qquad \epsilon\frac{dE}{dx}=qn. \tag{2}$$

In the steady state continuity requires $dJ/dx=0$, so $J$ is the same at every $x$. Substituting $qn$ from the second relation into the first gives

$$J=\epsilon\mu E\frac{dE}{dx}=\frac{\epsilon\mu}{2}\frac{d(E^2)}{dx}. \tag{3}$$

Integration from the entrance, where $E=E_0\ge0$, yields

$$E(x)=\sqrt{E_0^2+\frac{2Jx}{\epsilon\mu}}. \tag{4}$$

The positive root is taken because the carriers drift towards $+x$. A second integration gives the voltage:

$$V=\frac{\epsilon\mu}{3J}\left[\left(E_0^2+\frac{2JL}{\epsilon\mu}\right)^{3/2}-E_0^3\right]. \tag{5}$$

The prefactor is the product of $2/3$, from integrating a square root, and $\epsilon\mu/(2J)$, from the coefficient of $x$.

## What the contact decides

Equation (5) leaves $J$ undetermined until $E_0$ is known. The integrand (4) increases with $E_0$ and with $J$. If $V$ is held fixed, a larger $E_0$ must therefore be paid for by a smaller $J$. Among non-negative entrance fields, the largest drift current belongs to $E_0=0$.

A contact that can supply more carriers than the film can carry drives the system to this limit. As long as the entrance field is positive, it draws in further charge, which lowers that field as in (1). A contact with a limited supply stops earlier, at $E_0>0$, and the current is then set by the contact.

For the plentiful contact, put $E_0=0$ in (5):

$$V=\frac{\epsilon\mu}{3J}\left(\frac{2JL}{\epsilon\mu}\right)^{3/2}
=\frac23\sqrt{\frac{2J}{\epsilon\mu}}\,L^{3/2}. \tag{6}$$

Squaring gives $V^2=8JL^3/(9\epsilon\mu)$, and hence the Mott-Gurney law,

$$\boxed{J_{\rm MG}=\frac{9\,\epsilon\mu V^2}{8L^3}.} \tag{7}$$

Numerical integration of (3), with the current adjusted to give the required voltage, provides a test. In units of $\epsilon\mu V^2/L^3$ it gives $1.12500$, against $9/8$. With $E_0=0.5\,V/L$ the current falls to $0.808$, and with $E_0=0.8\,V/L$ to $0.372$.

## Field, density and transit time

From (7), $2J_{\rm MG}/(\epsilon\mu)=9V^2/(4L^3)$. Equation (4) and Gauss's law then give

$$E=\frac{3V}{2L}\sqrt{\frac xL},\qquad
n=\frac{\epsilon}{q}\frac{dE}{dx}=\frac{3\epsilon V}{4qL^2}\sqrt{\frac Lx}. \tag{8}$$

The exit field is $3/2$ of the mean field. The density diverges at the entrance, but its integral is finite: the charge per area is $Q=\epsilon E(L)=3\epsilon V/(2L)$. The time a carrier needs to cross is

$$t=\int_0^L\frac{dx}{\mu E}
=\frac{2L^{3/2}}{3\mu V}\int_0^L\frac{dx}{\sqrt x}
=\frac{4L^2}{3\mu V}. \tag{9}$$

The ratio $Q/t$ reproduces (7). This explains the powers in the law. The charge held by the film grows as $V/L$, and the rate at which it is replaced grows as $V/L^2$.

## How small diffusion must be

The infinite density in (8) shows that diffusion cannot be neglected at the entrance. With the Einstein relation, the ratio of diffusion to drift current for the profile (8) has the magnitude

$$\frac{kT}{qE}\left|\frac1n\frac{dn}{dx}\right|
=\frac{kT}{2qxE}=\frac{1}{3v}\left(\frac Lx\right)^{3/2},\qquad v=\frac{qV}{kT}. \tag{10}$$

It reaches unity at $x/L=(3v)^{-2/3}$. The profile (8) itself fails there, so this shows how the affected layer scales, not how wide it is: it shrinks only as $v^{-2/3}$, and its actual width is several times larger than this estimate.

To find its effect on the current, measure $x$ in $L$, voltage in $kT/q$, field in $kT/(qL)$, density in $\epsilon kT/(q^2L^2)$ and current in $\epsilon\mu(kT/q)^2/L^3$. The applied voltage becomes $v$. Primes denote derivatives with respect to $x$. The current is now $j=nE-n'$ and Gauss's law is $n=E'$, so

$$j=EE'-E''=\left(\frac{E^2}{2}-E'\right)',\qquad
\frac{E^2}{2}-E'=jx+c. \tag{11}$$

Here $c$ is a constant of integration. Set $E=-2u'/u$. Then $E^2/2=2u'^2/u^2$ and $E'=-2u''/u+2u'^2/u^2$. The squares cancel in (11), leaving

$$u''=\tfrac12(jx+c)\,u. \tag{12}$$

With $z=(j/2)^{1/3}(x+c/j)$ this becomes the Airy equation $d^2u/dz^2=zu$. A positive field in the bulk means that $u$ decreases with $x$. The decaying solution $u={\rm Ai}(z)$ therefore describes the film up to a thin layer at the exit contact.

Let both contacts hold the scaled density $N$, with $N$ large. A high density at the entrance requires a zero of $u$ just outside the film, at $x=-\delta$. Near it $u\propto x+\delta$, so that

$$E\simeq-\frac{2}{x+\delta},\qquad n=E'\simeq\frac{2}{(x+\delta)^2},\qquad \delta=\sqrt{\frac2N}. \tag{13}$$

The last relation follows from $n(0)=N$. The field next to the contact is negative: it holds back carriers that diffuse into the film. Since $u$ has no zero inside the film, the one at $-\delta$ must be the first Airy zero, $a_1=-2.338$. Setting $z(-\delta)=a_1$ gives

$$\frac cj=-x_0,\qquad x_0=|a_1|\left(\frac2j\right)^{1/3}-\delta. \tag{14}$$

Well inside the film $z$ is large, and ${\rm Ai}(z)$ falls as $\exp(-\tfrac23z^{3/2})$ apart from a slowly varying factor. Hence

$$E=-2\frac{u'}{u}\simeq2\left(\frac j2\right)^{1/3}z^{1/2}=\sqrt{2j(x-x_0)}. \tag{15}$$

This is the drift solution with its origin moved inward by $x_0$. Its voltage is $\tfrac23\sqrt{2j}\,(1-x_0)^{3/2}$. The total voltage is $2\ln[u(0)/u(1)]$, and the remaining contributions from the contact layers are logarithmic in $j$ and $N$. At fixed $N$ they are of relative order $(\ln v)/v$, smaller than the shift while $x_0$ is of order $v^{-2/3}$. To leading order,

$$j\simeq\frac98v^2(1-x_0)^{-3},\qquad
\frac{J}{J_{\rm MG}}-1\simeq3x_0. \tag{16}$$

Diffusion raises the current because it helps to carry charge across the first part of the film, where the field is weak or even opposes the current. The applied voltage then drives drift over the shorter length $1-x_0$. For a contact so dense that $\delta$ can be dropped, inserting $j=9v^2/8$ into (14) gives

$$\frac{J}{J_{\rm MG}}-1\simeq3|a_1|\left(\frac{16}{9}\right)^{1/3}v^{-2/3}\simeq8.5\,v^{-2/3}. \tag{17}$$

In this estimate a correction below 10 % requires $v$ above about 780, or roughly 20 V at 300 K, whatever the thickness. The condition $qV>kT$ is far from sufficient.

## Fixed charge and velocity saturation

Let the film also contain a uniform density $N_b$ of fixed charges whose sign is opposite to that of the carriers. For electrons these may be ionized donors. Electrons held in filled traps have the same sign as the carriers and are described by a negative $N_b$. Let the drift velocity saturate as $\mu E/(1+\mu E/v_s)$. Then $qn=J[1/(\mu E)+1/v_s]$ and $\epsilon\,dE/dx=q(n-N_b)$.

Return to drift units: length $L$, field $V/L$ and current $\epsilon\mu V^2/L^3$. Gauss's law becomes

$$E'=j\left(\frac1E+s\right)-d,\qquad
s=\frac{\mu V}{Lv_s},\qquad d=\frac{qN_bL^2}{\epsilon V}. \tag{18}$$

For small $s$ and $d$, multiply by $E$ and write $g=d-js$, so that $(E^2/2)'=j-gE$. In the small term use the unperturbed field $E=\tfrac32\sqrt x$, whose integral from zero is $x^{3/2}$. With $E(0)=0$,

$$E^2\simeq2jx-2gx^{3/2},\qquad
E\simeq\sqrt{2jx}-\frac{g\,x}{\sqrt{2j}}. \tag{19}$$

The voltage must remain 1. Integrating (19), and using $\sqrt{2j}=3/2$ in the small term, gives

$$1\simeq\frac23\sqrt{2j}-\frac g3. \tag{20}$$

Thus $\tfrac23\sqrt{2j}=1+g/3$. Squaring to first order, and setting $j=9/8$ in $g$, gives

$$\frac{J}{J_{\rm MG}}-1\simeq\frac{2g}{3}\simeq\frac{2d}{3}-\frac{3s}{4}. \tag{21}$$

Opposite fixed charge compensates part of the space charge and admits more carriers. Trapped carriers take up part of the charge that the voltage can support, without carrying current.

For filled traps of density $N_t$ there is also a limit beyond small corrections. As $j\to0$ with $s=0$, equation (18) becomes $E'=qN_tL^2/(\epsilon V)$. The condition of unit voltage with zero entrance field then gives

$$N_t=\frac{2\epsilon V}{qL^2}. \tag{22}$$

This is the limiting fixed charge found from (1). At this density the drift model gives no current. The trapped charge alone then makes the entrance field zero but raises no barrier. Carriers that spill in from the contact do raise one, and some current still diffuses over it. Equation (22) assumes traps that are uniformly distributed, all filled, and do not release their carriers on the time scale considered.

## Electrons in a gallium oxide layer

Consider a nearly undoped Ga$_2$O$_3$ layer between two n$^+$ Ga$_2$O$_3$ contacts, with $L=5.0$ um, $V=20$ V and $T=300$ K. Rough material values are a relative permittivity of 10 and an electron mobility of 100 cm$^2$/Vs. The contacts hold $10^{18}$ electrons per cm$^3$, and the calculations below fix this density at both faces of the film. Depletion and voltage drop inside the n$^+$ layers are left out. There is no change of material at the contact, and so no band-offset barrier to limit the supply.

With $\epsilon=8.854\times10^{-13}$ F/cm and $L^3=1.25\times10^{-10}$ cm$^3$, equation (7) gives

$$J_{\rm MG}=\frac{9(8.854\times10^{-13})(100)(20)^2}{8(1.25\times10^{-10})}\ {\rm A/cm^2}
\simeq319\ {\rm A/cm^2}. \tag{23}$$

In the drift model the mean field is $0.040$ MV/cm and the exit field $0.060$ MV/cm. The mean electron density is $6.6\times10^{14}$ cm$^{-3}$, the density at the exit is half that value, and a crossing takes 167 ps. These values leave out the electrons that spill in from the contacts and form thin, dense layers at both faces.

For diffusion, $kT/q=25.85$ mV gives $v=774$ and $j\simeq\tfrac98v^2=6.73\times10^5$. The contact density corresponds to $N=1.75\times10^6$. From (14),

$$x_0\simeq2.338(0.01437)-0.00107=0.0325. \tag{24}$$

Equation (16) predicts an excess of 9.8 %. The full drift-diffusion equations, solved numerically with the same contacts, give 10.2 %, or 351 A/cm$^2$.

The same comparison at other voltages, with thickness, temperature and contact density held fixed, shows where the estimate works. At 200 V the full solution gives an excess of 1.8 % and the estimate 1.9 %. At 2 V they give 57 % and 46 %: $x_0$ is then about 0.15, which is no longer small. The higher powers dropped in (16) raise the estimate, the decrease of $x_0$ with the increased current lowers it, and the contact layers also contribute. The 200 V value isolates diffusion; neither constant mobility nor a fixed density at the faces would be a realistic assumption there.

The other corrections to (7) are taken one at a time in the drift model:

- **Residual donors.** A density of $10^{14}$ cm$^{-3}$ gives $d=0.226$. Equation (21) predicts a rise of 15.1 %; numerical integration of (18) gives 15.3 %.
- **Filled traps.** The same density of trapped electrons lowers the current by 14.8 %. The limit (22) is $8.8\times10^{14}$ cm$^{-3}$. At 99 % of it the drift model gives a current of about 0.003 in drift units, or 0.3 % of the trap-free value. Diffusion, left out here, makes the actual current much larger so close to the limit.
- **Velocity saturation.** With a rough $v_s=1.5\times10^7$ cm/s, $s=0.267$. The first-order result is a fall of 20 %, while numerical integration gives 16.4 %. At this $s$ the higher orders are visible.

These changes are of similar size and not all of one sign. Their partial cancellation should not be read as accuracy of the simple law, and they need not add when they act together.

## The model beside real films

The result depends on the low donor density assumed here. At a donor density of $10^{16}$ cm$^{-3}$, background electrons would far outnumber the injected ones. Their ohmic current would be $qN_b\mu V/L\simeq6.4\times10^3$ A/cm$^2$, some twenty times (23). The law needs a very pure or well-compensated layer, and compensation by deep levels may introduce the very traps that the model excludes. The power dissipated at the current (23), about 6.4 kW/cm$^2$, also calls for short pulses. Without heat loss, a 100 ns pulse of this power warms the layer by 0.43 K on average, for a rough heat capacity of 3 J/(cm$^3$ K). That pulse lasts about 600 transit times. The exit field of the drift model is 2 % of a rough breakdown field of 3 MV/cm. In the thin layer at the exit contact the field rises further: equation (11), with the density fixed at $E'=N$ at the face, gives about 0.11 MV/cm there, or 4 % of breakdown. Depletion of a real n$^+$ layer lowers this peak. The contact density is 0.27 of the effective density of states for a rough effective mass of 0.28 electron masses, so the simple Einstein relation is approximate at the contacts.

At a dark Si/SiO$_2$ contact it is the supply that fails. For a rough electron barrier of 3.1 eV, the zero-field thermionic supply at 300 K is about $10^{-45}$ A/cm$^2$. This estimate leaves out tunnelling and field lowering of the barrier, but it shows that the reservoir behind $E_0=0$ cannot be assumed. Radiation that penetrates the whole oxide creates electrons and holes throughout the film, which is not injection of one carrier from one face. Radiation absorbed close to one face comes nearer to the model, provided that it supplies enough carriers. Holes in SiO$_2$ are also trapped and move with a wide spread of transit times, so a trap-free film with one constant mobility does not describe them.

The trapped charge itself can still be related to (1). In an irradiated oxide it changes the entrance field even when the current is far below (7). Trapped holes raise the field that draws electrons in, and trapped electrons lower it. The size of the change depends on where the charge sits; the uniform density used here is the simplest case.

## Numbers as computed

```
TESTS IN SCALED UNITS
Current from numerical integration: 1.124999
Current with entrance field 0.5 V/L: 0.80801
Current with entrance field 0.8 V/L: 0.37165
Exit field from numerical integration: 1.499999 V/L
Transit time from integration: 1.3324 L^2/(mu V)
EXAMPLE: ROUGH Ga2O3 PARAMETERS
Temperature: 300 K
Relative permittivity: 10.0
Mobility: 100 cm2/Vs
Thickness: 5.0 um
Voltage: 20.0 V
Contact electron density: 1.00e+18 cm^-3
Current density from the law: 318.8 A/cm2
Mean field: 0.0400 MV/cm
Exit field: 0.0600 MV/cm
Mean electron density: 6.632e+14 cm^-3
Exit electron density: 3.316e+14 cm^-3
Transit time: 166.7 ps
DIFFUSION
Thermal voltage kT/q: 25.852 mV
Magnitude of first Airy zero: 2.33811
At 2 V, full current excess: 56.66 %
At 2 V, Airy estimate: 46.48 %
At 20 V, full current excess: 10.20 %
At 20 V, Airy estimate: 9.76 %
At 200 V, full current excess: 1.78 %
At 200 V, Airy estimate: 1.85 %
Full drift-diffusion current at 20 V: 351.3 A/cm2
OTHER NEGLECTED EFFECTS, EACH TAKEN ALONE
Donor or filled-trap density: 1.0e+14 cm^-3
Current change from donors: 15.3 %
Current change from filled traps: -14.8 %
Trapped density that stops drift current: 8.842e+14 cm^-3
Scaled current at 99 % of that density: 0.00314
Rough saturation speed: 1.5e+07 cm/s
Current change from saturation: -16.4 %
Rough breakdown field: 3.0 MV/cm
Exit field / breakdown field: 0.020
Rough effective mass: 0.28 electron masses
Contact density / band density of states: 0.269
Rough heat capacity: 3.0 J/(cm3 K)
Pulse length: 100 ns
Mean heating in the pulse, no heat loss: 0.43 K
CONTRAST: DARK CONTACT TO SiO2
Rough electron barrier: 3.1 eV
Zero-field thermionic supply: 9.0e-46 A/cm2
```
